Does an Asymmetric Tunnel Barrier Leak More from One Side?

**The argument under review**

The manuscript considers a TiN/SiO₂/HfO₂/TiN capacitor with two identical metal electrodes. Its calculated direct-tunnelling current at 1 V is about ten times larger when electrons enter through the SiO₂ than when they enter through the HfO₂. The explanation offered is that the two-layer barrier is a directional filter: an electron's chance of crossing is said to depend on which layer it meets first. As evidence, the manuscript computes the squared transmission amplitude |t|² from both sides of the same biased barrier and finds that the larger value exceeds the smaller by 20 percent.

Both calculated facts can be accepted. The question is whether either shows that the barrier prefers a direction.

**What one fixed barrier does**

Let x run from the SiO₂ side (left) to the HfO₂ side (right). The electron has total energy E and transverse wavevector k, both conserved. The potential U(x) is static and real, m(x) is the effective mass, and transport is coherent. The wave equation is

−(ħ²/2) (ψ'/m)' + [U + ħ²k²/(2m)] ψ = E ψ,

with ψ and ψ'/m continuous at each interface. Let ψ_L be the solution for a wave incident from the left and ψ_R the one for a wave incident from the right, at the same E and k. Define

W = (ψ_L ψ_R' − ψ_R ψ_L')/m.

On differentiation, the two products ψ_L'ψ_R'/m cancel, leaving

W' = ψ_L (ψ_R'/m)' − ψ_R (ψ_L'/m)'.

The wave equation gives (ψ'/m)' = (2/ħ²)[U + ħ²k²/(2m) − E]ψ for both solutions. The two remaining terms are therefore equal, and W' = 0. Continuity of ψ and ψ'/m carries W unchanged across the interfaces.

Now evaluate W in the electrodes, where the longitudinal wavenumbers are p_L and p_R and the velocities are v = ħp/m. On the left,

ψ_L = e^(ip_L x) + r_L e^(−ip_L x),  ψ_R = t_R e^(−ip_L x).

The terms containing r_L cancel in W, and

W = −2i p_L t_R/m_L = −(2i/ħ) v_L t_R.

On the right, ψ_L = t_L e^(ip_R x) and ψ_R = e^(−ip_R x) + r_R e^(ip_R x). The terms containing r_R cancel in the same way, and W = −(2i/ħ) v_R t_L. Equating the two values gives

v_L t_R = v_R t_L.

The probability of crossing is a ratio of fluxes, so each squared amplitude carries a velocity factor:

T_L = (v_R/v_L)|t_L|²,

T_R = (v_L/v_R)|t_R|² = (v_L/v_R)(v_R/v_L)²|t_L|² = T_L.

No symmetry of U or m was used. If one electrode has no propagating state at this E and k, it can neither supply nor receive flux, and there is no transmission in either direction.

This accounts for the 20 percent. The electrodes are modelled as free-electron metals with a Fermi energy of 5 eV. At 1 V, an electron at the left Fermi level with k = 0 has kinetic energy 5 eV on the left and 6 eV on the right. Hence

|t_R|²/|t_L|² = (v_R/v_L)² = 6/5 = 1.20.

The computed values are |t_L|² = 4.15 × 10⁻¹² and |t_R|² = 4.98 × 10⁻¹². With the velocity factors, both directions give T = 4.55 × 10⁻¹². The manuscript compared probability densities in electrodes where electrons move at different speeds. On this +1 V barrier the larger |t|² belongs to entry through the HfO₂. On the −1 V barrier, at its injecting Fermi level, the two kinetic energies are exchanged and the larger |t|² belongs to entry through the SiO₂, by the same factor 1.20. It follows the electrode in which the electron is faster, not the order of the layers.

**From transmission to current**

Let μ_L and μ_R be the Fermi levels, V = (μ_L − μ_R)/q with q > 0, and let J be positive for electron flow from left to right. Positive V therefore injects electrons from the SiO₂ side. With a factor 2 for spin,

J = 2q ∫ d²k/(2π)² ∫ dE/(2πħ) T (f_L − f_R).

The velocity has cancelled the one-dimensional density of states. A single T multiplies both Fermi functions because of reciprocity. Writing E_t = ħ²k²/(2m₀), with the free-electron mass m₀ in both electrodes, gives d²k → 2πm₀ dE_t/ħ² and

J = [q m₀/(2π²ħ³)] ∫ dE_t ∫ dE T (f_L − f_R).

Suppose the potential could be frozen in its +1 V shape while the two Fermi functions were exchanged. The integrand would change sign and nothing else would change. The calculation gives 3.08 × 10⁻⁴ A/cm² before the exchange and −3.08 × 10⁻⁴ A/cm² after it. Real reversal of the bias instead gives a magnitude of 3.2 × 10⁻⁵ A/cm². The frozen barrier is just as asymmetric as before, yet it does not rectify.

To locate the difference, measure E from midway between the Fermi levels, so that μ_L = qV/2 and μ_R = −qV/2. Reversing V exchanges f_L and f_R, and therefore

J(V) + J(−V) = [q m₀/(2π²ħ³)] ∫ dE_t ∫ dE [T(V) − T(−V)] (f_L − f_R),

with the Fermi functions taken at +V. Within this model, unequal leakage requires T at given E and k to change when the bias is reversed. The potential that changes includes the electrode band edges, which move with their Fermi levels.

Structural asymmetry is still needed. If the stack is its own mirror image and the electrodes are equal, the barrier at −V is the mirror image of the barrier at +V. Reciprocity then gives T(−V) = T(V), and the sum vanishes. A stack of 1.5 nm HfO₂, 1 nm SiO₂ and 1.5 nm HfO₂ gives a current ratio of 1.000 at 1 V.

**Which polarity leaks more**

Let g(x) be the fraction of the voltage dropped between the left electrode and x. In the midpoint reference the bias adds

δU = qV [1/2 − g(x)].

For a thick barrier the leading WKB estimate is ln T ≈ −2∫κ dx, with κ = √(2mφ)/ħ and φ = U − E at k = 0. Since dκ/dU = m/(ħ²κ), the first-order change at E = 0 is

δ ln T = 2qV ∫ [m/(ħ²κ)] (g − 1/2) dx,

with κ taken at zero bias. It has the opposite sign at −V, so

ln[T(V)/T(−V)] ≈ 4qV ∫ [m/(ħ²κ)] (g − 1/2) dx.

Call SiO₂ layer 1 and HfO₂ layer 2, with thicknesses d_i, permittivities ε_i and voltage shares g_i, where g₁ + g₂ = 1. The mean of g − 1/2 is g₁/2 − 1/2 = −g₂/2 in layer 1, and g₁ + g₂/2 − 1/2 = g₁/2 in layer 2. With a_i = m_i d_i/(ħ²κ_i),

ln[T(V)/T(−V)] ≈ 2qV (a₂g₁ − a₁g₂).

Without charge in the dielectrics, g_i is proportional to d_i/ε_i, while a_i is proportional to d_i√(m_i/φ_i). The product d₁d₂ cancels from the inequality a₂g₁ > a₁g₂, leaving

√(φ₁/m₁)/ε₁ > √(φ₂/m₂)/ε₂

as the condition for larger transmission at E = 0 and k = 0 by injection through layer 1, and so for larger leakage when electrons near that point dominate the current. It holds at small bias and leading exponential order; near equality, the omitted interface factors can decide the sign.

The rough typical inputs are:

- SiO₂: d = 1 nm, φ = 3.6 eV, m = 0.50 m₀, relative permittivity 3.9.
- HfO₂: d = 3 nm, φ = 2.1 eV, m = 0.17 m₀, relative permittivity 20.

The ratios d/ε are 0.256 and 0.150 nm, so g₁ = 0.631 and g₂ = 0.369. With a₁ = 0.955 and a₂ = 2.186 eV⁻¹, the predicted slope is

2(2.186 × 0.631 − 0.955 × 0.369) = 2.05 per volt.

The full wave calculation gives 2.16 per volt. As a control, lowering only the HfO₂ permittivity to an artificial value of 2 makes the two sides of the condition 0.69 and 1.76. The preferred side for transmission at E = 0 and k = 0 should reverse, and it does: the estimate is −0.99 and the full result −0.91 per volt. The zero-bias barrier is the same in both cases; only the division of the voltage has changed.

**The barriers at 1 V**

At larger bias, κ can be integrated through each sloping layer. If φ falls linearly from φ_a to φ_b,

2∫κ dx = 2d [√(2m)/ħ] (2/3)(φ_a^(3/2) − φ_b^(3/2))/(φ_a − φ_b).

Each barrier below is measured from the Fermi level of the injecting electrode, with k = 0.

Injection from the SiO₂ side:
- SiO₂ falls from 3.60 to 2.97 eV, exponent 13.13.
- HfO₂ falls from 1.47 to 1.10 eV, exponent 14.35.

Injection from the HfO₂ side:
- HfO₂ falls from 2.10 to 1.73 eV, exponent 17.53.
- SiO₂ falls from 3.23 to 2.60 eV, exponent 12.37.

Entering through SiO₂ costs 0.76 more in the SiO₂ exponent but saves 3.18 in the HfO₂ exponent. Most of the voltage has already dropped before the electron reaches the thicker HfO₂, whose barrier is then lower throughout. The net gain is 2.42, compared with 2.51 for the logarithm of the full transmission ratio, or a factor of 12.3.

The current ratio is 9.7. It is an average of T(V)/T(−V) over E and E_t, weighted by T(−V)(f_L − f_R), so it need not equal the ratio at one energy. At 0.05, 0.25 and 0.50 V the current ratios are 1.11, 1.68 and 2.89. They approach one at small bias because T(V) and T(−V) approach the same zero-bias function: both polarities share one linear conductance.

**What carries over to a real stack**

The thicknesses and material parameters are in the range of thin SiO₂/HfO₂ capacitors. The fields at 1 V, 6.3 MV/cm in SiO₂ and 1.2 MV/cm in HfO₂, lie below rough breakdown values of 10 and 4 MV/cm. Image forces and the HfO₂ mass change the absolute current much more than the ratio. A local estimate of image forces, which ignores the SiO₂/HfO₂ interface, raises the two currents by factors of about 26 and 22 when the potential is sliced finely. These factors range from about 18 to 30 depending on where the singular potential is cut off at the metal, while the ratio stays between 11 and 12. Increasing the HfO₂ mass by 20 percent cuts the currents to 0.26 and 0.20 of their values, with a ratio of 13. Raising the left work function by 0.2 eV leaves the ratio near 9.6, and heating from 300 to 400 K raises the currents by about 5 percent.

Field penetration into the metals affects the ratio most among these separate estimates. A free-electron screening length of 0.06 nm puts 23 percent of the voltage in the electrodes. By symmetry this multiplies g − 1/2 by 0.77 throughout the dielectric, and the current ratio falls to 5.8. The spread of the rough HfO₂ inputs matters at least as much. Varied one at a time without screening, a permittivity from 16 to 25 moves the ratio from 6.8 to 14, a mass from 0.11 to 0.30 m₀ moves it from 5.7 to 25, and a barrier from 2.4 to 1.8 eV moves it from 7.9 to 13. The preferred polarity is the same throughout, but the value near ten is specific to the chosen inputs.

Real HfO₂ can also conduct through defects. An electron that exchanges energy on the way is outside the proof above, and this contribution has not been sized. If silicon replaces one metal, its depletion, accumulation and band edges must be included in the potential for each polarity. The two-layer condition alone then does not settle which polarity leaks more.

**Requested correction**

The directional-filter explanation should be withdrawn, and |t|² replaced by the flux transmission. The manuscript should show the barrier profiles at +1 V and −1 V side by side, each drawn from its injecting Fermi level, and attribute the calculated current ratio to their difference. The barrier heights listed above for 1 V give the end points of those profiles.

Calculated quantities

```
INPUTS (rough typical dielectric values)
SiO2: 1.0 nm, barrier 3.6 eV, mass 0.50 m0, eps 3.9
HfO2: 3.0 nm, barrier 2.1 eV, mass 0.17 m0, eps 20.0
Electrode Fermi energy: 5.0 eV; T = 300 K
Voltage shares SiO2, HfO2: 0.631, 0.369
RECIPROCITY at V = 1 V, E = 0.5 eV, k = 0
T left, right: 4.54806e-12, 4.54806e-12
T by direct integration: 4.54805e-12, 4.54805e-12
|t|^2 left, right: 4.15179e-12, 4.98215e-12
|t|^2 ratio right/left: 1.2000
Largest relative T difference on grid: 2.9e-15
CURRENTS: V, SiO2-side, HfO2-side injection (A/cm2), ratio
0.05 V: 1.211e-06, 1.093e-06, 1.108
0.25 V: 8.263e-06, 4.922e-06, 1.679
0.50 V: 2.939e-05, 1.018e-05, 2.887
1.00 V: 3.078e-04, 3.165e-05, 9.727
Frozen +1 V shape, Fermi levels swapped: -3.078e-04 A/cm2
J(+1 V) + J(-1 V): 2.762e-04 A/cm2
Symmetric stack current ratio: 1.000000
SMALL-BIAS LOG RATIO OF T, per volt
a for SiO2, HfO2: 0.955, 2.186 1/eV
WKB, full: 2.054, 2.159 1/V
With HfO2 eps set to 2: -0.992, -0.907 1/V
WKB EXPONENTS at 1 V, injecting Fermi energy, k = 0
SiO2-side injection, SiO2 + HfO2: 13.126 + 14.352
HfO2-side injection, HfO2 + SiO2: 17.534 + 12.365
Exponent gap, full ln(T ratio): 2.421, 2.510
T for HfO2-side injection: 3.69475e-13
LIMITS AND NEGLECTED EFFECTS at 1 V
Fields SiO2, HfO2: 6.31, 1.23 MV/cm
Rough breakdown fields assumed: 10, 4 MV/cm
Lowest barrier above injecting Fermi level: 1.10 eV
Metal screening length: 0.060 nm
Voltage share in both metals: 0.229
Variant: current factors (SiO2-side, HfO2-side), new ratio
image force, local estimate: 24.5, 20, 11.9
metal screening, free-electron: 0.749, 1.26, 5.79
left work function +0.2 eV: 0.637, 0.645, 9.6
HfO2 mass +20 percent: 0.263, 0.201, 12.7
temperature 400 K: 1.05, 1.04, 9.82
```
